# Leading image-charge correction for a charged defect in a low-k dielectric: test program

```python
"""Leading finite-size correction for a charged defect in a periodic cubic cell.

Result under test:  E_iso - E_per = alpha q^2 / (2 eps L) + O(L^-3)
  E_per : energy per cell with uniform neutralizing background, zero mean potential
  E_iso : energy of the same charge alone in the infinite host
  alpha : pure number of the simple cubic lattice;  q : charge in units of e
  eps   : relative permittivity of the host;        L : cell edge
Algebra is in Gaussian-type atomic units; printed energies are in eV.
"""
import itertools
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc


def integer_vectors(limit):
    return np.array(list(itertools.product(range(-limit, limit + 1), repeat=3)), float)


def lattice_potential(points, eta=2.5):
    """Potential, gradient, Hessian of unit charges on a cubic lattice, L = 1.

    Background included, mean potential zero. At a lattice point the singular
    1/r of the charge sitting there is removed.
    """
    points = np.asarray(points, float)
    points = points - np.round(points)
    sep = points[:, None, :] - integer_vectors(2)[None, :, :]
    dist = np.linalg.norm(sep, axis=2)
    own = dist < 1e-9
    r = np.where(own, 1.0, dist)
    gauss = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * r)**2)
    value = np.where(own, 0.0, erfc(eta * r) / r)
    first = np.where(own, 0.0, erfc(eta * r) / r**3 + gauss / r**2)
    second = np.where(own, 0.0, (3 * first + 2 * eta**2 * gauss) / r**2)
    pot = value.sum(axis=1) - np.pi / eta**2
    grad = -np.einsum('pr,pra->pa', first, sep)
    hess = np.einsum('pr,pra,prb->pab', second, sep, sep)
    hess -= first.sum(axis=1)[:, None, None] * np.eye(3)
    at_site = own.any(axis=1)
    pot[at_site] -= 2 * eta / np.sqrt(np.pi)
    hess[at_site] += 4 * eta**3 / (3 * np.sqrt(np.pi)) * np.eye(3)

    m = integer_vectors(5)
    m_squared = (m**2).sum(axis=1)
    g = 2 * np.pi * m[(m_squared > 0) & (m_squared <= 25)]
    g2 = (g**2).sum(axis=1)
    weight = 4 * np.pi * np.exp(-g2 / (4 * eta**2)) / g2
    phase = points @ g.T
    cosine = np.cos(phase)
    pot += cosine @ weight
    grad -= np.sin(phase) @ (weight[:, None] * g)
    gg = (weight[:, None, None] * g[:, :, None] * g[:, None, :]).reshape(-1, 9)
    hess -= (cosine @ gg).reshape(-1, 3, 3)
    return pot, grad, hess


# Lattice constant: Ewald value, and its independence of the splitting parameter
origin = np.zeros((1, 3))
pot_origin, _, hess_origin = lattice_potential(origin)
alpha = -pot_origin[0]
alpha_other_split = -lattice_potential(origin, eta=2.1)[0][0]
assert abs(alpha - alpha_other_split) < 1e-10
# Cubic symmetry and the background's Poisson equation fix the site Hessian
assert np.allclose(hess_origin[0], 4 * np.pi / 3 * np.eye(3), atol=1e-8)

# Independent road: direct sum over neutral cubes (point charge + uniform cube)
nodes, weights = np.polynomial.legendre.leggauss(40)
u, v = np.meshgrid(nodes, nodes)
cube_integral = 0.75 * np.sum(np.outer(weights, weights) / np.sqrt(1 + u**2 + v**2))
shells = 30
distance = np.linalg.norm(integer_vectors(shells), axis=1)
direct_sum = np.sum(1 / distance[distance > 0]) - (2 * shells + 1)**2 * cube_integral
# Mean potential of stacked neutral cubes = -(2 pi / 3) * second radial moment
second_moment = -3 * quad(lambda x: x**2, -0.5, 0.5)[0]
mean_potential = -2 * np.pi / 3 * second_moment
alpha_direct = -(direct_sum - mean_potential)
assert abs(alpha_direct - alpha) < 1e-4

# Derivatives used by the atomistic test, checked by finite differences
probe, step = np.array([0.21, 0.34, -0.13]), 1e-4
_, grad_probe, hess_probe = lattice_potential([probe])
for axis in range(3):
    shift = step * np.eye(3)[axis]
    pot_pair, grad_pair, _ = lattice_potential([probe + shift, probe - shift])
    assert abs((pot_pair[0] - pot_pair[1]) / (2 * step) - grad_probe[0, axis]) < 1e-5
    slope = (grad_pair[0] - grad_pair[1]) / (2 * step)
    assert np.allclose(slope, hess_probe[0, axis], atol=1e-4)


@lru_cache(maxsize=None)
def host_fields(n):
    """Field of the charge on n^3 host points and the dipole tensor, with FFTs."""
    sites = np.array(list(itertools.product(range(n), repeat=3)), float)
    field = -lattice_potential((sites - 0.5) / n)[1] / n**2
    tensor = lattice_potential(sites / n)[2] / n**3
    field_k = np.fft.fftn(field.reshape(n, n, n, 3), axes=(0, 1, 2))
    tensor_k = np.fft.fftn(tensor.reshape(n, n, n, 3, 3), axes=(0, 1, 2))
    return field, field_k, tensor_k


def atomistic_energy(n, eps):
    """Unit charge at an interstitial site among n^3 polarizable points.

    Lengths in units of the point spacing. The polarizability is set so that
    the uniform lattice has permittivity eps (Clausius-Mossotti).
    """
    polarizability = 3 / (4 * np.pi) * (eps - 1) / (eps + 2)
    field, field_k, tensor_k = host_fields(n)
    dipole_k = np.linalg.solve(np.eye(3) / polarizability - tensor_k,
                               field_k[..., None])[..., 0]
    dipole = np.fft.ifftn(dipole_k, axes=(0, 1, 2)).real.reshape(-1, 3)
    return -alpha / (2 * n) - 0.5 * np.sum(dipole * field)


def size_powers(n):
    return np.array([1, 1 / n, 1 / n**3, 1 / n**5])


def fit_sizes(sizes, eps):
    """Coefficients of 1, 1/L, 1/L^3, 1/L^5 through four cell sizes."""
    energies = np.array([atomistic_energy(n, eps) for n in sizes])
    return np.linalg.solve(np.array([size_powers(n) for n in sizes]), energies)


# Is the 1/L coefficient of a microscopic host really -alpha/(2 eps)?
# Large cells reduce the influence of size-dependent terms omitted from the fit.
fits, small_cell_fits = {}, {}
for eps_test in (2.5, 4.0):
    fits[eps_test] = fit_sizes((10, 14, 18, 22), eps_test)
    small_cell_fits[eps_test] = fit_sizes((6, 8, 10, 12), eps_test)
    expected = -alpha / (2 * eps_test)
    assert abs(fits[eps_test][1] / expected - 1) < 2e-3, (
        eps_test, expected, fits[eps_test], small_cell_fits[eps_test])
    held_out_error = atomistic_energy(12, eps_test) - fits[eps_test] @ size_powers(12)
    assert abs(held_out_error) < 2e-5, (eps_test, held_out_error)

# Gaussian charge of width sigma, L = 1: explicit sum against the L^-3 formula
sigma_test = 0.1
m = integer_vectors(10)
g2 = 4 * np.pi**2 * (m[np.any(m != 0, axis=1)]**2).sum(axis=1)
periodic_gaussian = 2 * np.pi * np.sum(np.exp(-sigma_test**2 * g2) / g2)
isolated_gaussian = quad(lambda k: np.exp(-(sigma_test * k)**2), 0, np.inf)[0] / np.pi
shift_sum = periodic_gaussian - isolated_gaussian
shift_formula = -alpha / 2 + 2 * np.pi * sigma_test**2
assert abs(shift_sum - shift_formula) < 1e-8

# Worked example: rough typical porous organosilicate low-k film
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10       # eV angstrom
bohr = const.physical_constants['Bohr radius'][0] * 1e10       # angstrom
hartree = const.physical_constants['Hartree energy in eV'][0]  # eV
edge, eps_film, charge = 15.0, 2.5, 1


def correction(length, eps):
    return coulomb * alpha * charge**2 / (2 * eps * length)


main = correction(edge, eps_film)
main_hartree = alpha * charge**2 / (2 * eps_film * edge / bohr)
assert abs(main_hartree * hartree - main) < 1e-6
assert abs(main - 0.54) < 0.005

eps_clamped, eps_matrix, sigma, spacing = 2.0, 3.0, 1.0, 3.0
width_term = -2 * np.pi * coulomb * sigma**2 / (eps_film * edge**3)
points_per_edge = round(edge / spacing)
energy_cell = atomistic_energy(points_per_edge, eps_film)
full_atomistic = (fits[eps_film][0] - energy_cell) * coulomb / spacing
series_error = (fits[eps_film] @ size_powers(points_per_edge) - energy_cell)
series_error *= coulomb / spacing
far_potential = lattice_potential([[0.5, 0.5, 0.5]])[0][0]
far_offset = far_potential * coulomb / (eps_film * edge)
field_half_edge = coulomb / (eps_film * (edge / 2)**2) * 100   # MV/cm
temperature = 400.0
thermal = const.k * temperature / const.e

print(f"alpha, Ewald sum                          {alpha:.6f}")
print(f"alpha, Ewald sum, other splitting         {alpha_other_split:.6f}")
print(f"alpha, direct sum over neutral cubes      {alpha_direct:.6f}")
print(f"direct sum before mean is removed         {direct_sum:.6f}")
print(f"mean potential of stacked cubes (L=1)     {mean_potential:.6f}")
for eps_test, fit in fits.items():
    print(f"atomistic host eps={eps_test}: fitted 1/L coeff.  {fit[1]:.5f}")
    print(f"  same, small cells only (6 to 12)        {small_cell_fits[eps_test][1]:.5f}")
    print(f"  expected -alpha/(2 eps)                 {-alpha / (2 * eps_test):.5f}")
print(f"Gaussian sigma=0.1 L: shift, explicit sum {shift_sum:.6f} (q^2/L)")
print(f"Gaussian sigma=0.1 L: shift, formula      {shift_formula:.6f} (q^2/L)")
print(f"cell edge                                 {edge:.1f} angstrom")
print(f"cell edge in atomic units                 {edge / bohr:.4f} bohr")
print(f"film permittivity (rough typical)         {eps_film:.1f}")
print(f"e^2/(4 pi eps0)                           {coulomb:.4f} eV angstrom")
print(f"one hartree                               {hartree:.4f} eV")
print(f"leading correction                        {main_hartree:.6f} hartree")
print(f"leading correction                        {main:+.4f} eV")
for length in (10.0, 20.0, 30.0):
    print(f"leading correction, L = {length:.0f} angstrom     "
          f"   {correction(length, eps_film):+.4f} eV")
print(f"edge for a 0.1 eV correction              {edge * main / 0.1:.1f} angstrom")
print(f"clamped ions, eps = {eps_clamped}: correction       "
      f"{correction(edge, eps_clamped):+.4f} eV")
print(f"pore-free matrix, eps = {eps_matrix}: correction   "
      f"{correction(edge, eps_matrix):+.4f} eV")
print(f"width sigma = {sigma:.0f} angstrom: added correction {width_term:+.4f} eV")
print(f"atomistic host, {spacing:.0f} angstrom: full correction {full_atomistic:+.4f} eV")
print(f"  part beyond the leading term            {full_atomistic - main:+.4f} eV")
print(f"  error of the fitted series at this size {series_error:+.5f} eV")
print(f"potential at cell corner times L (q=1)    {far_potential:.5f}")
print(f"raw far potential offset (q=+1)           {far_offset:+.4f} V")
print(f"isolated-charge field at 7.5 angstrom     {field_half_edge:.1f} MV/cm")
print(f"kT at {temperature:.0f} K                              {thermal:.4f} eV")
print("tests ok")
```

Printed output:

```
alpha, Ewald sum                          2.837297
alpha, Ewald sum, other splitting         2.837297
alpha, direct sum over neutral cubes      2.837304
direct sum before mean is removed         -2.313706
mean potential of stacked cubes (L=1)     0.523599
atomistic host eps=2.5: fitted 1/L coeff.  -0.56747
  same, small cells only (6 to 12)        -0.56801
  expected -alpha/(2 eps)                 -0.56746
atomistic host eps=4.0: fitted 1/L coeff.  -0.35469
  same, small cells only (6 to 12)        -0.35768
  expected -alpha/(2 eps)                 -0.35466
Gaussian sigma=0.1 L: shift, explicit sum -1.355817 (q^2/L)
Gaussian sigma=0.1 L: shift, formula      -1.355817 (q^2/L)
cell edge                                 15.0 angstrom
cell edge in atomic units                 28.3459 bohr
film permittivity (rough typical)         2.5
e^2/(4 pi eps0)                           14.3996 eV angstrom
one hartree                               27.2114 eV
leading correction                        0.020019 hartree
leading correction                        +0.5447 eV
leading correction, L = 10 angstrom        +0.8171 eV
leading correction, L = 20 angstrom        +0.4086 eV
leading correction, L = 30 angstrom        +0.2724 eV
edge for a 0.1 eV correction              81.7 angstrom
clamped ions, eps = 2.0: correction       +0.6809 eV
pore-free matrix, eps = 3.0: correction   +0.4540 eV
width sigma = 1 angstrom: added correction -0.0107 eV
atomistic host, 3 angstrom: full correction +0.5360 eV
  part beyond the leading term            -0.0087 eV
  error of the fitted series at this size +0.00100 eV
potential at cell corner times L (q=1)    -0.80194
raw far potential offset (q=+1)           -0.3079 V
isolated-charge field at 7.5 angstrom     10.2 MV/cm
kT at 400 K                              0.0345 eV
tests ok
```
